# Why no oxide is a perfect line compound above absolute zero: test program

```python
"""Homogeneity range of an oxide MO_(2+d) with dilute point defects.

Result under test: the mixing entropy has infinite slope in each defect's site
fraction at zero. It rounds the zero-temperature corner of the free energy g(d),
so an oxide stable over an interval of oxygen potential has a nonzero range of d.

Symbols (per formula unit; energies in eV):
  d         excess oxygen = interstitials - vacancies
  e_v, e_i  free energy to form a vacancy / interstitial, without mixing entropy,
            oxygen being exchanged with O2 gas at 1 bar
  g_f       formation free energy of perfect MO2 from metal and O2 at 1 bar
  mu        oxygen potential relative to half an O2 molecule at 1 bar
There are 2 oxygen sites and 1 interstitial site per formula unit.
"""
import itertools
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, xlogy

K_EV = const.k / const.e


def mixing_entropy(amount, sites):
    """Ideal mixing entropy in units of k."""
    x = amount / sites
    return -sites * (xlogy(x, x) + (1 - x) * np.log1p(-x))


def defect_free_energy(d, e_v, e_i, kT):
    """Minimum over the number of defect pairs at fixed composition d."""
    def total(log_pairs):
        pairs = math.exp(log_pairs)
        y_v = pairs + max(-d, 0.0)
        y_i = pairs + max(d, 0.0)
        entropy = mixing_entropy(y_v, 2) + mixing_entropy(y_i, 1)
        return y_v * e_v + y_i * e_i - kT * entropy
    return minimize_scalar(total, bounds=(-90, math.log(0.3)),
                           method="bounded", options={"xatol": 1e-9}).fun


def composition(mu, e_v, e_i, kT):
    return expit(-(e_i - mu) / kT) - 2 * expit(-(e_v + mu) / kT)


def metal_potential(mu, e_v, e_i, g_f, kT):
    return (g_f - 2 * mu - 2 * kT * np.log1p(np.exp(-(e_v + mu) / kT))
            - kT * np.log1p(np.exp(-(e_i - mu) / kT)))


def metal_limit(e_v, e_i, g_f, kT, mu_metal=0.0):
    """Oxygen potential and composition of oxide in equilibrium with metal."""
    mu = brentq(lambda m: metal_potential(m, e_v, e_i, g_f, kT) - mu_metal,
                g_f / 2 - 0.5, 0.0, xtol=1e-13)
    return mu, composition(mu, e_v, e_i, kT)


def tangent_from_metal(e_v, e_i, g_f, kT):
    """Geometric tangent: lowest chord slope from pure metal to the oxide."""
    def chord(log_size):
        d = -math.exp(log_size)
        return (g_f + defect_free_energy(d, e_v, e_i, kT)) / (2 + d)
    fit = minimize_scalar(chord, bounds=(math.log(1e-7), math.log(0.3)),
                          method="bounded", options={"xatol": 1e-9})
    return -math.exp(fit.x)


def tangent_to_gas(e_v, e_i, kT, sign, smallest, largest):
    """Geometric tangent of slope zero: O2 gas at 1 bar."""
    fit = minimize_scalar(
        lambda u: defect_free_energy(sign * math.exp(u), e_v, e_i, kT),
        bounds=(math.log(smallest), math.log(largest)),
        method="bounded", options={"xatol": 1e-9})
    return sign * math.exp(fit.x), fit.fun


def charged_populations(mu, e_v, e_i, kT, gap, level_v, level_i, n_band):
    """Neutral and doubly charged defects, with the Fermi level from neutrality.
    Levels are measured from the valence band edge."""
    v0 = 2 * math.exp(-(e_v + mu) / kT)
    i0 = math.exp(-(e_i - mu) / kT)

    def populations(fermi):
        v2 = v0 * math.exp(2 * (level_v - fermi) / kT)
        i2 = i0 * math.exp(2 * (fermi - level_i) / kT)
        electrons = n_band * math.exp((fermi - gap) / kT)
        holes = n_band * math.exp(-fermi / kT)
        return v2, i2, electrons, holes

    def imbalance(fermi):
        v2, i2, electrons, holes = populations(fermi)
        return math.log(2 * v2 + holes) - math.log(2 * i2 + electrons)

    fermi = brentq(imbalance, 0.0, gap, xtol=1e-13)
    v2, i2, _, _ = populations(fermi)
    return v0, v2, i0, i2


# Worked example: rough values in the regime of HfO2 during a hot anneal
T = 1273.0
kT = K_EV * T
e_v, e_i, g_f = 5.6, 2.8, -9.6
volume = 0.035                       # nm^3 per formula unit
film_volume = 20.0 * 20.0 * 5.0      # nm^3


# Entropy slope: exact integer counts and the symbolic limit
def counted_gain(sites, n):
    """Entropy gained, in units of k, when defect number n+1 is added."""
    return math.log(math.comb(sites, n + 1)) - math.log(math.comb(sites, n))


def large_crystal_slope(sites, n):
    x = (n + 0.5) / sites
    return math.log((1 - x) / x)


assert abs(counted_gain(20000, 0) - math.log(20000)) < 1e-9
# With few defects the count differs from the slope by about 1/(2n)
for n in (20, 200, 2000):
    assert abs(counted_gain(20000, n) - large_crystal_slope(20000, n)) < 0.6 / n
# Many defects in ever larger crystals: site fractions from 0.1 to 0.0001
for sites in (20000, 200000, 2000000, 20000000):
    assert abs(counted_gain(sites, 2000)
               - large_crystal_slope(sites, 2000)) < 1e-3
xs = sp.symbols("x", positive=True)
entropy_symbolic = -xs * sp.log(xs) - (1 - xs) * sp.log(1 - xs)
assert sp.limit(sp.diff(entropy_symbolic, xs), xs, 0, "+") == sp.oo

# Single defect: direct minimisation against the occupation formula
single = minimize_scalar(
    lambda u: 0.8 * math.exp(u) - kT * mixing_entropy(math.exp(u), 1),
    bounds=(-20, -0.1), method="bounded", options={"xatol": 1e-9})
assert abs(math.exp(single.x) / expit(-0.8 / kT) - 1) < 1e-5

# Every state of a crystal of 3 formula units: 6 oxygen + 3 interstitial sites
ev_s, ei_s, mu_s, cells = 0.30, 0.25, -0.05, 3
weights, excess = [], []
for state in itertools.product((0, 1), repeat=9):
    n_v, n_i = sum(state[:6]), sum(state[6:])
    weights.append(math.exp(-(n_v * (ev_s + mu_s) + n_i * (ei_s - mu_s)) / kT))
    excess.append(n_i - n_v)
weights, excess = np.array(weights), np.array(excess)
Z = weights.sum()
mean = (weights * excess).sum() / Z
variance = (weights * excess**2).sum() / Z - mean**2
assert abs(mean / cells - composition(mu_s, ev_s, ei_s, kT)) < 1e-12
h = 1e-5
slope_d = (composition(mu_s + h, ev_s, ei_s, kT)
           - composition(mu_s - h, ev_s, ei_s, kT)) / (2 * h)
assert abs(slope_d / (variance / (cells * kT)) - 1) < 1e-6
omega = -2 * mu_s - kT * math.log(Z) / cells
assert abs(omega - metal_potential(mu_s, ev_s, ei_s, 0.0, kT)) < 1e-12

# Rounded corner: minimised free energy against the dilute law
ev_t, ei_t = 1.0, 0.8
y0_t = math.sqrt(2) * math.exp(-(ev_t + ei_t) / (2 * kT))
mu0_t = (ei_t - ev_t) / 2 + kT / 2 * math.log(2)


def slope(d, step, temperature_energy):
    up = defect_free_energy(d + step, ev_t, ei_t, temperature_energy)
    down = defect_free_energy(d - step, ev_t, ei_t, temperature_energy)
    return (up - down) / (2 * step)


for multiple in (-10, -3, 0, 3, 10):
    d = multiple * y0_t
    law = mu0_t + kT * math.asinh(d / (2 * y0_t))
    assert abs(slope(d, 0.02 * y0_t, kT) - law) < 1e-3
h = 0.05 * y0_t
curvature = (defect_free_energy(h, ev_t, ei_t, kT)
             - 2 * defect_free_energy(0.0, ev_t, ei_t, kT)
             + defect_free_energy(-h, ev_t, ei_t, kT)) / h**2
assert abs(curvature / (kT / (2 * y0_t)) - 1) < 5e-3
# Near zero temperature the two sides keep slopes +e_i and -e_v: a corner
assert abs(slope(0.01, 1e-4, 0.001) - ei_t) < 0.01
assert abs(slope(-0.01, 1e-4, 0.001) + ev_t) < 0.01

# Both phase limits: geometric tangents against the potential formulas
mu_low, d_low = metal_limit(e_v, e_i, g_f, kT)
d_high = composition(0.0, e_v, e_i, kT)
assert abs(tangent_from_metal(e_v, e_i, g_f, kT) / d_low - 1) < 1e-3
gas_d, _ = tangent_to_gas(e_v, e_i, kT, 1, 1e-16, 1e-6)
assert abs(gas_d / d_high - 1) < 1e-3
d_low_dilute = -2 * math.exp(-(e_v + g_f / 2) / kT)
assert abs(d_low_dilute / d_low - 1) < 5e-3
assert d_high > d_low

# Cooling law from geometric tangents at two temperatures
k1, k2 = K_EV * 900, K_EV * 1000
activation = -(math.log(-tangent_from_metal(e_v, e_i, g_f, k1))
               - math.log(-tangent_from_metal(e_v, e_i, g_f, k2))) / (1/k1 - 1/k2)
assert abs(activation - (e_v + g_f / 2)) < 0.01

# A range that leaves out the stoichiometric composition
ev_x, ei_x, gf_x = 1.0, 2.8, -1.2
_, low_x = metal_limit(ev_x, ei_x, gf_x, kT)
high_x = composition(0.0, ev_x, ei_x, kT)
gas_x, energy_x = tangent_to_gas(ev_x, ei_x, kT, -1, 1e-8, 0.1)
assert abs(gas_x / high_x - 1) < 1e-3
assert energy_x < defect_free_energy(0.0, ev_x, ei_x, kT)
assert abs(tangent_from_metal(ev_x, ei_x, gf_x, kT) / low_x - 1) < 1e-3
assert low_x < high_x < 0

# Neglected effect: charged defects (rough levels, free-electron band masses)
gap, level_v, level_i = 5.6, 3.3, 2.0
kT_J = const.k * T
n_band_m3 = 2 * (2 * math.pi * const.m_e * kT_J / const.h**2)**1.5
integral = quad(lambda t: math.sqrt(t) * math.exp(-t), 0, 60)[0]
dos_count = ((2 * const.m_e * kT_J / const.hbar**2)**1.5
             / (2 * math.pi**2) * integral)
assert abs(dos_count / n_band_m3 - 1) < 1e-6
n_band = n_band_m3 * volume * 1e-27
# Check the charge solver by minimising a vacancy + two-electron free energy
cost = 0.8 + 2 * 0.3
direct = minimize_scalar(
    lambda u: math.exp(u) * cost + kT * math.exp(u) * (
        u - math.log(2) - 1 + 2 * (math.log(2) + u - math.log(n_band) - 1)),
    bounds=(-20, -2), method="bounded", options={"xatol": 1e-9})
v2_check = charged_populations(0.0, 0.8, 20.0, kT, gap, gap - 0.3, 1.0, n_band)[1]
assert abs(math.exp(direct.x) / v2_check - 1) < 1e-4


def charged_composition(mu):
    v0, v2, i0, i2 = charged_populations(mu, e_v, e_i, kT, gap,
                                         level_v, level_i, n_band)
    return i0 + i2 - v0 - v2


d_low_charged = charged_composition(mu_low)
d_high_charged = charged_composition(0.0)
mu0_charged = brentq(charged_composition, mu_low, 0.0, xtol=1e-13)
v0, v2, _, _ = charged_populations(mu0_charged, e_v, e_i, kT, gap,
                                   level_v, level_i, n_band)
y0_charged = v0 + v2

# Neglected effect: oxygen dissolved on a quarter of the metal's sites
theta, bind, h = 0.25, -5.0, 1e-5


def solution_energy(t):
    return t * bind - kT * mixing_entropy(t, 1)


mu_metal = kT * math.log(1 - theta)
derivative = (solution_energy(theta + h) - solution_energy(theta - h)) / (2 * h)
assert abs(solution_energy(theta) - theta * derivative - mu_metal) < 1e-7
d_low_solution = metal_limit(e_v, e_i, g_f, kT, mu_metal)[1]

# Derived quantities for the example
y0 = math.sqrt(2) * math.exp(-(e_v + e_i) / (2 * kT))
mu0 = (e_i - e_v) / 2 + kT / 2 * math.log(2)
x_v = expit(-(e_v + mu_low) / kT)
formulas = film_volume / volume
torr_per_bar = const.bar / const.torr


def log_pressure(mu):
    return 2 * mu / (kT * math.log(10)) + math.log10(torr_per_bar)


print(f"Temperature: {T:.0f} K; kT = {kT:.4f} eV")
print(f"Vacancy free energy e_v: {e_v:.1f} eV")
print(f"Interstitial free energy e_i: {e_i:.1f} eV")
print(f"Oxide formation free energy g_f: {g_f:.1f} eV per formula unit")
for x in (1e-2, 1e-3, 1e-4, 1e-6):
    print(f"Entropy gain kT ln((1-x)/x) at x={x:.0e}: "
          f"{kT * math.log((1-x)/x):.3f} eV")
print(f"Oxygen potential at metal limit: {mu_low:.4f} eV")
print(f"Vacancy cost at metal limit: {e_v + mu_low:.4f} eV")
print(f"Vacancy site fraction at metal limit: {x_v:.3e}")
print(f"d at metal limit: {d_low:.3e} per formula unit")
print(f"d at metal limit, dilute formula: {d_low_dilute:.3e}")
print(f"d at O2 limit (1 bar): {d_high:.3e} per formula unit")
print(f"Homogeneity width: {d_high - d_low:.3e} per formula unit")
print(f"Vacancy density at metal limit: {2*x_v/(volume*1e-21):.2e} cm^-3")
print(f"log10(pO2/Torr) at metal limit: {log_pressure(mu_low):.1f}")
print(f"log10(pO2/Torr) at d=0, neutral model: {log_pressure(mu0):.1f}")
print(f"log10(pO2/Torr) at O2 limit: {log_pressure(0.0):.2f}")
print(f"Oxygen potential at d=0: {mu0:.3f} eV")
print(f"Pair content y_0 at d=0, neutral: {y0:.2e} per formula unit")
print(f"Curvature of g at d=0, neutral: {kT/(2*y0):.2e} eV")
for temp in (300, 600, 900, 1273):
    d_temp = metal_limit(e_v, e_i, g_f, K_EV * temp)[1]
    print(f"d at metal limit, {temp} K, fixed energies: {d_temp:.2e}")
print(f"Arrhenius energy from tangents: {activation:.4f} eV")
print(f"Volume per formula unit: {volume:.3f} nm^3")
print(f"Formula units in 20x20x5 nm film: {formulas:.0f}")
print(f"Vacancies in film at metal limit: {2*x_v*formulas:.1f}")
print(f"Interstitials in film at O2 limit: {d_high*formulas:.1e}")
print(f"First-vacancy entropy gain in film: {kT*math.log(2*formulas):.2f} eV")
print(f"First-interstitial entropy gain: {kT*math.log(formulas):.2f} eV")
print(f"Cube edge holding one interstitial: {(volume/d_high)**(1/3):.0f} nm")
print(f"Off-stoichiometric case e_v, e_i, g_f: {ev_x}, {ei_x}, {gf_x} eV")
print(f"Its range of d: {low_x:.3e} to {high_x:.3e}")
print(f"Rough gap, vacancy, interstitial levels: {gap}, {level_v}, {level_i} eV")
print(f"Charged model, d at metal limit: {d_low_charged:.3e}")
print(f"Charged model, d at O2 limit: {d_high_charged:.3e}")
print(f"Charged model, vacancies at d=0: {y0_charged:.2e} per formula unit")
pairing = 6 * x_v * math.exp(0.2 / kT)
print(f"Paired vacancies (6 neighbours, 0.2 eV binding): {100*pairing:.1f} %")
print(f"Metal with O on {theta:.2f} of sites: d_low times "
      f"{d_low_solution/d_low:.3f}")
print(f"Error of 0.2 eV in e_v: d_low changes by factor {math.exp(0.2/kT):.1f}")
print("all tests passed")
```

It prints:

```
Temperature: 1273 K; kT = 0.1097 eV
Vacancy free energy e_v: 5.6 eV
Interstitial free energy e_i: 2.8 eV
Oxide formation free energy g_f: -9.6 eV per formula unit
Entropy gain kT ln((1-x)/x) at x=1e-02: 0.504 eV
Entropy gain kT ln((1-x)/x) at x=1e-03: 0.758 eV
Entropy gain kT ln((1-x)/x) at x=1e-04: 1.010 eV
Entropy gain kT ln((1-x)/x) at x=1e-06: 1.516 eV
Oxygen potential at metal limit: -4.8001 eV
Vacancy cost at metal limit: 0.7999 eV
Vacancy site fraction at metal limit: 6.805e-04
d at metal limit: -1.361e-03 per formula unit
d at metal limit, dilute formula: -1.361e-03
d at O2 limit (1 bar): 8.220e-12 per formula unit
Homogeneity width: 1.361e-03 per formula unit
Vacancy density at metal limit: 3.89e+19 cm^-3
log10(pO2/Torr) at metal limit: -35.1
log10(pO2/Torr) at d=0, neutral model: -7.9
log10(pO2/Torr) at O2 limit: 2.88
Oxygen potential at d=0: -1.362 eV
Pair content y_0 at d=0, neutral: 3.33e-17 per formula unit
Curvature of g at d=0, neutral: 1.65e+15 eV
d at metal limit, 300 K, fixed energies: -7.27e-14
d at metal limit, 600 K, fixed energies: -3.81e-07
d at metal limit, 900 K, fixed energies: -6.63e-05
d at metal limit, 1273 K, fixed energies: -1.36e-03
Arrhenius energy from tangents: 0.8000 eV
Volume per formula unit: 0.035 nm^3
Formula units in 20x20x5 nm film: 57143
Vacancies in film at metal limit: 77.8
Interstitials in film at O2 limit: 4.7e-07
First-vacancy entropy gain in film: 1.28 eV
First-interstitial entropy gain: 1.20 eV
Cube edge holding one interstitial: 1621 nm
Off-stoichiometric case e_v, e_i, g_f: 1.0, 2.8, -1.2 eV
Its range of d: -5.217e-02 to -2.198e-04
Rough gap, vacancy, interstitial levels: 5.6, 3.3, 2.0 eV
Charged model, d at metal limit: -1.362e-03
Charged model, d at O2 limit: 3.400e-11
Charged model, vacancies at d=0: 4.67e-12 per formula unit
Paired vacancies (6 neighbours, 0.2 eV binding): 2.5 %
Metal with O on 0.25 of sites: d_low times 0.866
Error of 0.2 eV in e_v: d_low changes by factor 6.2
all tests passed
```
